# Unfolded Linewidths in One Supercell Are Not Yet Lifetimes: verification in Python

```python
"""Unfolded spectral weight of a disordered periodic chain.
Result under test: one finite supercell gives discrete lines whose drawn width
is the chosen broadening; the golden-rule full width Gamma = 2 sigma^2 / v
appears for large cells at fixed broadening eta, followed by small eta.
J: hopping (eV); sigma: rms site energy (eV); k: Bloch phase per site;
v = 2 J sin k (eV); eta: Lorentzian half width (eV); N: sites in the cell;
w_n = |<k|n>|^2: unfolded weight of supercell level n."""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh, solve_banded
from scipy.optimize import brentq, curve_fit
from scipy.special import jv

J, sigma, k = 1.0, 0.2, 2 * np.pi / 5
hbar = constants.hbar / constants.e * 1e15  # eV fs
energy_k, v = -2 * J * np.cos(k), 2 * J * np.sin(k)
gamma = 2 * sigma**2 / v
tau = hbar / gamma
rng = np.random.default_rng(2024)


def site_energies(n_sites, rms):
    return rng.uniform(-np.sqrt(3) * rms, np.sqrt(3) * rms, n_sites)


def bloch(n_sites):
    return np.exp(1j * k * np.arange(n_sites)) / np.sqrt(n_sites)


def lines(site):
    n = len(site)
    h = np.diag(site)
    i = np.arange(n)
    h[i, (i + 1) % n] = -J
    h[(i + 1) % n, i] = -J
    levels, states = eigh(h)
    return levels, np.abs(bloch(n).conj() @ states)**2


def apply_h(site, psi):
    return site * psi - J * (np.roll(psi, 1, -1) + np.roll(psi, -1, -1))


def green(site, z):
    """<k|(z-H)^-1|k>: banded solve plus a rank-one ring closure."""
    n = len(site)
    band = np.full((3, n), J, dtype=complex)
    band[1] = z - site
    band[1, 0] -= J
    band[1, -1] -= J
    rhs = np.zeros((n, 2), dtype=complex)
    rhs[:, 0] = bloch(n)
    rhs[[0, -1], 1] = 1
    sol = solve_banded((1, 1), band, rhs, check_finite=False)
    ends = sol[0] + sol[-1]
    x = sol[:, 0] - sol[:, 1] * J * ends[0] / (1 + J * ends[1])
    return np.vdot(rhs[:, 0], x)


def broadened(e, levels, weights, eta):
    return np.sum(weights * eta / np.pi / ((e - levels)**2 + eta**2))


def quartile_range(levels, weights):
    c = np.cumsum(weights)
    return levels[np.searchsorted(c, 0.75)] - levels[np.searchsorted(c, 0.25)]


print(f"hopping J = {J:.1f} eV, disorder rms sigma = {sigma:.1f} eV")
print(f"k = {k/np.pi:.1f} pi, band energy = {energy_k:.4f} eV")
print(f"v = {v:.4f} eV")
print(f"golden-rule full width Gamma = {1e3*gamma:.2f} meV")
print(f"lifetime hbar/Gamma = {tau:.2f} fs")
print(f"cell size where spacing = Gamma: {np.pi*v/gamma:.0f} sites")

# One small cell: discrete lines and their drawn widths
n_small = 40
site = site_energies(n_small, sigma)
levels, weights = lines(site)
print(f"N = {n_small}: mean spacing pi v/N = {1e3*np.pi*v/n_small:.1f} meV")
order = np.argsort(weights)[::-1]
for i in order[:4]:
    print(f"  line at {levels[i]:.4f} eV, weight {weights[i]:.3f}")
z = energy_k + 0.013 + 0.02j
assert abs(green(site, z) - np.sum(weights / (z - levels))) < 1e-9
top = levels[order[0]]
for eta in (0.00025, 0.0005, 0.001):
    half = broadened(top, levels, weights, eta) / 2
    f = lambda e: broadened(e, levels, weights, eta) - half
    fwhm = brentq(f, top, top + 3 * eta) - brentq(f, top - 3 * eta, top)
    assert abs(fwhm / (2 * eta) - 1) < 0.05
    print(f"  eta = {1e3*eta:.2f} meV: drawn full width {1e3*fwhm:.3f} meV")

# The rms spread equals the standard deviation of this cell's site energies
mean = weights @ levels
rms = np.sqrt(weights @ (levels - mean)**2)
assert abs(rms - np.std(site)) < 1e-10
print(f"  rms spread of weights = {1e3*rms:.1f} meV")

# Degenerate k, -k pair: splitting checked where first order is valid
v2k = abs(np.mean(site * np.exp(-2j * k * np.arange(n_small))))
weak_levels, weak_weights = lines(0.1 * site)
pair = weak_levels[np.argsort(weak_weights)[-2:]]
assert abs(abs(pair[1] - pair[0]) - 0.2 * v2k) < 0.02 * sigma / np.sqrt(n_small)
gap = abs(levels[order[0]] - levels[order[1]])
print(f"  gap of two heaviest lines = {1e3*gap:.1f} meV")
print(f"  first-order splitting 2|V_2k| = {2e3*v2k:.1f} meV")

# Long-time survival in the small cell
times = rng.uniform(0, 1e7, 20000)  # in hbar/eV
survival = np.abs(np.exp(-1j * np.outer(times, levels)) @ weights)**2
floor = np.sum(weights**2)
assert abs(survival.mean() / floor - 1) < 0.05
print(f"  long-time mean survival = {floor:.3f}")

# Golden-rule sum over the discrete levels of a clean ring
for n, eta in ((40, 0.01), (40, 0.1), (200000, 0.005)):
    clean = -2 * J * np.cos(2 * np.pi * np.arange(n) / n)
    total = 2 * sigma**2 * np.mean(eta / ((energy_k - clean)**2 + eta**2))
    assert abs(total / (gamma / np.tanh(eta * n / (2 * v))) - 1) < 0.02
    print(f"golden-rule sum N={n}, eta={1e3*eta:.0f} meV: {1e3*total:.2f} meV")

# Exact average over binary disorder: first moment that feels the ring
moments = {}
for n in (5, 10):
    configs = sigma * np.array(list(itertools.product((-1, 1), repeat=n)))
    psi = np.tile(bloch(n), (len(configs), 1))
    moments[n] = []
    for m in range(1, 8):
        psi = apply_h(configs, psi)
        moments[n].append(np.mean(psi @ bloch(n).conj()).real)
difference = np.array(moments[5]) - np.array(moments[10])
assert np.max(np.abs(difference[:6])) < 1e-10
assert abs(difference[6] - 2 * sigma**2 * (-J)**5) < 1e-10
print(f"moment 7, N=5 minus N=10: {difference[6]:.4f} eV^7")

# Interquartile range of raw weights: no broadening is used
scatter, centre = [], []
for n, cells in ((40, 400), (200, 80), (800, 16)):
    r = [quartile_range(*lines(site_energies(n, sigma))) for _ in range(cells)]
    centre.append(np.mean(r))
    scatter.append(np.std(r, ddof=1))
    print(f"quartile range N={n}, {cells} cells: mean {1e3*centre[-1]:.1f},"
          f" scatter {1e3*scatter[-1]:.1f} meV")
assert scatter[2] < scatter[0]
assert abs(centre[2] / gamma - 1) < 0.3  # few cells, each still fluctuates


# One huge cell: fitted width minus the broadening
def lorentzian(e, e0, width, area):
    return area * width / (2 * np.pi) / ((e - e0)**2 + width**2 / 4)


n_big = 200000
big = site_energies(n_big, sigma)
print(f"one cell N = {n_big}: spacing {1e3*np.pi*v/n_big:.4f} meV")
for scale, eta in ((1, 0.02), (1, 0.01), (1, 0.005), (1.5, 0.01)):
    born = gamma * scale**2
    guess = born + 2 * eta
    grid = energy_k + np.linspace(-2.5, 2.5, 31) * guess
    a = np.array([-green(scale * big, e + 1j * eta).imag / np.pi for e in grid])
    fit, _ = curve_fit(lorentzian, grid, a, p0=(energy_k, guess, 1.0))
    width = abs(fit[1]) - 2 * eta
    # tolerance: residual sampling noise and higher orders in disorder
    assert abs(width / born - 1) < 0.1
    print(f"  sigma={scale*sigma:.1f} eV, eta={1e3*eta:.0f} meV: fit-2eta ="
          f" {1e3*width:.2f}, Gamma = {1e3*born:.2f} meV")

# Survival probability in the huge cell by Chebyshev propagation
radius = 2 * J + np.sqrt(3) * sigma + 0.01
start = bloch(n_big)
previous, current = start, apply_h(big, start) / radius
overlaps = [1.0, np.vdot(start, current).real]
for _ in range(170):
    previous, current = current, 2 * apply_h(big, current) / radius - previous
    overlaps.append(np.vdot(start, current).real)
index = np.arange(len(overlaps))
factor = np.where(index == 0, 1, 2) * (-1j)**index * np.array(overlaps)
for multiple in (0.5, 1, 2):
    amplitude = np.sum(factor * jv(index, radius * multiple / gamma))
    p = abs(amplitude)**2
    assert abs(p - np.exp(-multiple)) < 0.04
    print(f"  t = {multiple*tau:.2f} fs: survival {p:.3f},"
          f" exponential {np.exp(-multiple):.3f}")

print("all good")
```

Running it gives:

```
hopping J = 1.0 eV, disorder rms sigma = 0.2 eV
k = 0.4 pi, band energy = -0.6180 eV
v = 1.9021 eV
golden-rule full width Gamma = 42.06 meV
lifetime hbar/Gamma = 15.65 fs
cell size where spacing = Gamma: 142 sites
N = 40: mean spacing pi v/N = 149.4 meV
  line at -0.6135 eV, weight 0.474
  line at -0.6780 eV, weight 0.455
  line at -0.9117 eV, weight 0.024
  line at -0.3180 eV, weight 0.011
  eta = 0.25 meV: drawn full width 0.500 meV
  eta = 0.50 meV: drawn full width 1.000 meV
  eta = 1.00 meV: drawn full width 2.000 meV
  rms spread of weights = 202.2 meV
  gap of two heaviest lines = 64.5 meV
  first-order splitting 2|V_2k| = 58.0 meV
  long-time mean survival = 0.432
golden-rule sum N=40, eta=10 meV: 401.47 meV
golden-rule sum N=40, eta=100 meV: 53.68 meV
golden-rule sum N=200000, eta=5 meV: 42.06 meV
moment 7, N=5 minus N=10: -0.0800 eV^7
quartile range N=40, 400 cells: mean 52.9, scatter 28.7 meV
quartile range N=200, 80 cells: mean 29.2, scatter 23.5 meV
quartile range N=800, 16 cells: mean 41.5, scatter 13.0 meV
one cell N = 200000: spacing 0.0299 meV
  sigma=0.2 eV, eta=20 meV: fit-2eta = 43.80, Gamma = 42.06 meV
  sigma=0.2 eV, eta=10 meV: fit-2eta = 44.00, Gamma = 42.06 meV
  sigma=0.2 eV, eta=5 meV: fit-2eta = 44.07, Gamma = 42.06 meV
  sigma=0.3 eV, eta=10 meV: fit-2eta = 99.09, Gamma = 94.63 meV
  t = 7.82 fs: survival 0.598, exponential 0.607
  t = 15.65 fs: survival 0.359, exponential 0.368
  t = 31.30 fs: survival 0.124, exponential 0.135
all good
```
